# Ground-Band Hopping in a Sinusoidal Lattice: Asymptotics and First Correction: verification in Python

```python
# Result under test: ground-band hopping J in the lattice s*sin(z)^2,
#   J = (4/sqrt(pi)) s^(3/4) exp(-2 sqrt(s)) * [1 - 7/(16 sqrt(s)) + ...],
# s = depth in recoil energies E_R, z = k x, g = sqrt(s), site spacing pi in z.
# Ground band: E(kappa) = e0 - 2 J1 cos(kappa) - 2 J2 cos(2 kappa) - ...
# Mathieu reference: (b1(q) - a0(q))/4 with q = s/4. Energies in E_R.
import numpy as np
import sympy as sp
from mpmath import mp, mpf
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import mathieu_a, mathieu_b
from pyscf.data.elements import MASSES

mp.dps = 60


def estimate(s):
    return 4 / np.sqrt(np.pi) * s**0.75 * np.exp(-2 * np.sqrt(s))


def mathieu_hopping(s):
    return float(mathieu_b(1, s / 4) - mathieu_a(0, s / 4)) / 4


def bloch(s, kappa, nmax=12):
    """Plane-wave diagonalization: energies, states and wave numbers."""
    wave = kappa / np.pi + 2 * np.arange(-nmax, nmax + 1)
    side = np.full(2 * nmax, -s / 4)
    matrix = np.diag(wave**2 + s / 2) + np.diag(side, 1) + np.diag(side, -1)
    energy, vectors = np.linalg.eigh(matrix)
    return energy, vectors, wave


def edge_state(s, upper, size=70):
    """High-precision band-edge state in cosines, by inverse iteration.
    The state is normalized on one well, -pi/2 < z < pi/2."""
    quarter = mpf(s) / 4
    waves = [2 * n + (1 if upper else 0) for n in range(size)]
    diag = [mpf(w)**2 + 2 * quarter for w in waves]
    off = [-quarter] * (size - 1)
    norm = [mp.sqrt(2 / mp.pi)] * size
    if upper:
        diag[0] -= quarter
    else:
        off[0] *= mp.sqrt(2)
        norm[0] = 1 / mp.sqrt(mp.pi)
    shift = mp.sqrt(s) - mpf(1) / 2
    pivot = [diag[0] - shift]
    for i in range(1, size):
        pivot.append(diag[i] - shift - off[i - 1]**2 / pivot[i - 1])
    vec = [mpf(1) / (n + 1)**2 for n in range(size)]
    for _ in range(50):
        for i in range(1, size):
            vec[i] -= off[i - 1] / pivot[i - 1] * vec[i - 1]
        vec[-1] /= pivot[-1]
        for i in range(size - 2, -1, -1):
            vec[i] = (vec[i] - off[i] * vec[i + 1]) / pivot[i]
        length = mp.sqrt(mp.fsum(v * v for v in vec))
        vec = [v / length for v in vec]
    energy = mp.fsum(d * v * v for d, v in zip(diag, vec))
    energy += 2 * mp.fsum(off[i] * vec[i] * vec[i + 1]
                          for i in range(size - 1))
    coef = [v * c for v, c in zip(vec, norm)]
    if mp.fsum(coef) < 0:
        coef = [-c for c in coef]
    return energy, coef, waves


def barrier_data(s):
    """Edge energies, lower-state value and minus upper-state slope at the
    barrier top, and both divided by their leading semiclassical forms."""
    e_low, c_low, w_low = edge_state(s, False)
    e_up, c_up, w_up = edge_state(s, True)
    value = mp.fsum(c * (-1)**n for n, c in enumerate(c_low))
    slope = mp.fsum(c * w * (-1)**n
                    for n, (c, w) in enumerate(zip(c_up, w_up)))
    g = mp.sqrt(s)
    phi = (g / mp.pi)**mpf('0.25') * mp.sqrt(2) * mp.exp(-g)
    return (e_low, e_up, value, slope, value / (2 * phi),
            slope / (2 * g * phi), c_low, w_low, c_up, w_up)


# Mathieu characteristic values against two diagonalizations
depths = [5.0, 10.0, 20.0, 40.0]
for depth in depths:
    bottom = bloch(depth, 0.0)[0][0]
    top = bloch(depth, np.pi)[0][0]
    data = barrier_data(depth)
    assert abs((top - bottom) / 4 - mathieu_hopping(depth)) < 1e-9
    assert abs(float(data[1] - data[0]) / 4 - mathieu_hopping(depth)) < 1e-9

# Semiclassical function inserted in the wave equation at very large g
z, g_sym = sp.symbols('z g', positive=True)
trial = (sp.exp(-g_sym * (1 - sp.cos(z))) / sp.cos(z / 2)
         * (1 + sp.tan(z / 2)**2 / (8 * g_sym)))
residual = (-sp.diff(trial, z, 2) / trial + g_sym**2 * sp.sin(z)**2
            - g_sym + sp.Rational(1, 4))
for point in (sp.Rational(1, 2), sp.Integer(1), sp.Rational(3, 2)):
    left_over = sp.N(residual.subs({z: point, g_sym: 10**6}), 30)
    assert abs(float(left_over)) < 2e-6   # remainder must be of order 1/g

# First corrections extracted from deep lattices, g = 20 and g = 40;
# the extrapolation removes the next order and leaves about 1/800 of the third
scaled = []
for depth in (400, 1600):
    data = barrier_data(depth)
    g = mp.sqrt(depth)
    leading = (4 / mp.sqrt(mp.pi) * mpf(depth)**mpf('0.75')
               * mp.exp(-2 * g))
    ratio = (data[1] - data[0]) / 4 / leading
    scaled.append([float(g * (r - 1)) for r in (data[4], data[5], ratio)])
    assert abs(data[0] - (g - mpf(1) / 4)) < mpf('0.1') / g
limits = 2 * np.array(scaled[1]) - np.array(scaled[0])
assert np.allclose(limits, [1 / 32, -15 / 32, -7 / 16], rtol=0, atol=1.5e-3)

# Main case: exact width identity and split of the error
s = 10.0
g = np.sqrt(s)
(e_low, e_up, value, slope, value_ratio, slope_ratio,
 c_low, w_low, c_up, w_up) = barrier_data(s)
nodes, weights = np.polynomial.legendre.leggauss(100)
zq = (nodes + 1) * np.pi / 4
psi_low = sum(float(c) * np.cos(w * zq) for c, w in zip(c_low, w_low))
psi_up = sum(float(c) * np.cos(w * zq) for c, w in zip(c_up, w_up))
overlap = np.sum(weights * psi_low * psi_up) * np.pi / 4
J_mathieu = mathieu_hopping(s)
assert abs(float(value * slope) / overlap / (4 * J_mathieu) - 1) < 1e-8

J_est = estimate(s)
J_corr = J_est * (1 - 7 / (16 * g))
error = J_est / J_mathieu - 1
error_corr = J_corr / J_mathieu - 1
assert error > 0.1 and abs(error_corr) < 0.03
assert abs(float(slope_ratio) - 1) > 3 * abs(float(value_ratio) - 1)

# Hopping from the band and from Wannier functions on a ring of 31 wells
wells, per_well = 31, 64
grid = np.arange(wells * per_well) * np.pi / per_well
step = np.pi / per_well
kappas = 2 * np.pi * np.arange(-(wells // 2), wells // 2 + 1) / wells
band = np.zeros(wells)
wannier = np.zeros(grid.size, complex)
wannier_slope = np.zeros(grid.size, complex)
for i, kappa in enumerate(kappas):
    energies, vectors, wave = bloch(s, kappa)
    band[i] = energies[0]
    vector = vectors[:, 0] * np.sign(vectors[:, 0].sum())
    phases = np.exp(1j * np.outer(grid, wave)) / np.sqrt(np.pi) / wells
    wannier += phases @ vector
    wannier_slope += phases @ (1j * wave * vector)
assert np.max(abs(wannier.imag)) < 1e-10
w0, dw0 = wannier.real, wannier_slope.real
w1, dw1 = np.roll(w0, per_well), np.roll(dw0, per_well)
assert abs(np.sum(w0**2) * step - 1) < 1e-10
assert abs(np.sum(w0 * w1) * step) < 1e-10
J1, J2, J3 = [-np.mean(band * np.cos(n * kappas)) for n in (1, 2, 3)]
J_wannier = -np.sum(dw0 * dw1 + s * np.sin(grid)**2 * w0 * w1) * step
assert abs(J_wannier - J1) < 1e-10
assert abs(J1 / J_mathieu - 1) < 0.01

# Sensitivity to depth, and depth inferred by inverting the estimate
h_log = 1e-3
sens = (np.log(mathieu_hopping(s * np.exp(h_log)))
        - np.log(mathieu_hopping(s * np.exp(-h_log)))) / (2 * h_log)
sens_formula = 0.75 - g
assert abs(sens - sens_formula) < 0.2
s_inferred = brentq(lambda t: estimate(t) - J_mathieu, 8, 14)

# Cesium in a lattice of 1064 nm light, and the neglected effects
mass_u = MASSES[55]
assert 132 < mass_u < 134
mass = mass_u * const.atomic_mass
wavelength = 1064e-9
k = 2 * np.pi / wavelength
spacing = wavelength / 2
recoil = (const.hbar * k)**2 / (2 * mass)
recoil_hz = recoil / const.h
J_joule = J_mathieu * recoil
gap = float(mathieu_a(1, s / 4) - mathieu_b(1, s / 4))
assert abs(gap - np.diff(bloch(s, np.pi)[0][:2])[0]) < 1e-9
to_nK = recoil / const.k * 1e9
gravity_step = mass * const.g * spacing
tilt = np.degrees(np.arcsin(J_joule / gravity_step))
trap_hz = 10.0
trap_site = J_joule / (mass * (2 * np.pi * trap_hz)**2 * spacing**2)
quartic = np.sum(w0**4) * step
assert abs(quartic / (s**0.25 / np.sqrt(2 * np.pi)) - 1) < 0.1
a_equal = J_mathieu / (8 * np.pi * k * quartic**3)

print(f"depth s = {s:.0f} E_R; sqrt(s) = {g:.5f}; q = {s/4:.2f}")
print(f"s^(3/4) = {s**0.75:.5f}; exp(-2 sqrt s) = {np.exp(-2*g):.6e}")
print(f"4/sqrt(pi) = {4/np.sqrt(np.pi):.5f}")
print(f"Mathieu a0 = {float(mathieu_a(0, s/4)):.6f}")
print(f"Mathieu b1 = {float(mathieu_b(1, s/4)):.6f}")
print(f"band bottom = {float(e_low):.6f} E_R")
print(f"band top = {float(e_up):.6f} E_R")
print(f"sqrt(s) - 1/4 = {g-0.25:.6f} E_R")
print(f"band width W = {4*J_mathieu:.6f} E_R")
print(f"J estimate = {J_est:.6f} E_R")
print(f"J Mathieu (W/4) = {J_mathieu:.6f} E_R")
print(f"estimate error = {100*error:+.2f} %")
print(f"correction factor 1-7/(16 sqrt s) = {1-7/(16*g):.5f}")
print(f"J corrected = {J_corr:.6f} E_R; error = {100*error_corr:+.2f} %")
print(f"J1 from band Fourier = {J1:.6f} E_R")
print(f"J1 from Wannier functions = {J_wannier:.6f} E_R")
print(f"estimate error against J1 = {100*(J_est/J1-1):+.2f} %")
print(f"J2 = {J2:.3e} E_R; J3 = {J3:.3e} E_R")
print(f"|J2/J1| = {100*abs(J2/J1):.2f} %")
print("true/leading factors at s = 10:")
print(f"  barrier amplitude = {float(value_ratio):.4f}")
print(f"  barrier slope = {float(slope_ratio):.4f}")
print(f"  overlap divided by 1/2 = {2*overlap:.4f}")
print(f"  resulting J Mathieu/estimate = {J_mathieu/J_est:.4f}")
print("deep-lattice coefficients of 1/sqrt(s), extrapolated:")
print(f"  amplitude {limits[0]:.5f} (formula {1/32:.5f})")
print(f"  slope {limits[1]:.5f} (formula {-15/32:.5f})")
print(f"  hopping {limits[2]:.5f} (formula {-7/16:.5f})")
print("s | estimate E_R | Mathieu E_R | error % | corrected error %")
for depth in depths:
    ref, est = mathieu_hopping(depth), estimate(depth)
    cor = est * (1 - 7 / (16 * np.sqrt(depth)))
    print(f"{depth:.0f} | {est:.4e} | {ref:.4e} | "
          f"{100*(est/ref-1):+.2f} | {100*(cor/ref-1):+.2f}")
print(f"dlnJ/dlns: Mathieu {sens:.3f}, estimate {sens_formula:.3f}")
print(f"depth inferred by inverting estimate = {s_inferred:.3f} E_R")
print(f"Cs mass = {mass_u:.3f} u; wavelength = {wavelength*1e9:.0f} nm")
print(f"site spacing = {spacing*1e9:.0f} nm")
print(f"recoil E_R/h = {recoil_hz:.1f} Hz")
print(f"J/h: estimate {J_est*recoil_hz:.2f} Hz, "
      f"Mathieu {J_mathieu*recoil_hz:.2f} Hz")
print(f"gap to second band = {gap:.4f} E_R")
print(f"gap/k_B = {gap*to_nK:.1f} nK; W/k_B = {4*J_mathieu*to_nK:.2f} nK")
print(f"gravity step m g d/h, vertical = {gravity_step/const.h:.1f} Hz")
print(f"gravity step / J = {gravity_step/J_joule:.1f}")
print(f"tilt from horizontal with step = J: {tilt:.2f} degrees")
print(f"{trap_hz:.0f} Hz trap: step = J at {trap_site:.0f} sites off centre")
print(f"integral of w^4 dz = {quartic:.4f}")
print(f"scattering length with U = J: {a_equal*1e9:.3f} nm")
print("verified")
```

Printed output:

```
depth s = 10 E_R; sqrt(s) = 3.16228; q = 2.50
s^(3/4) = 5.62341; exp(-2 sqrt s) = 1.791763e-03
4/sqrt(pi) = 2.25676
Mathieu a0 = -2.153078
Mathieu b1 = -2.076332
band bottom = 2.846922 E_R
band top = 2.923668 E_R
sqrt(s) - 1/4 = 2.912278 E_R
band width W = 0.076747 E_R
J estimate = 0.022739 E_R
J Mathieu (W/4) = 0.019187 E_R
estimate error = +18.51 %
correction factor 1-7/(16 sqrt s) = 0.86165
J corrected = 0.019593 E_R; error = +2.12 %
J1 from band Fourier = 0.019182 E_R
J1 from Wannier functions = 0.019182 E_R
estimate error against J1 = +18.54 %
J2 = -2.272e-04 E_R; J3 = 4.255e-06 E_R
|J2/J1| = 1.18 %
true/leading factors at s = 10:
  barrier amplitude = 1.0055
  barrier slope = 0.8368
  overlap divided by 1/2 = 0.9972
  resulting J Mathieu/estimate = 0.8438
deep-lattice coefficients of 1/sqrt(s), extrapolated:
  amplitude 0.03100 (formula 0.03125)
  slope -0.46842 (formula -0.46875)
  hopping -0.43735 (formula -0.43750)
s | estimate E_R | Mathieu E_R | error % | corrected error %
5 | 8.6196e-02 | 6.6053e-02 | +30.50 | +4.96
10 | 2.2739e-02 | 1.9187e-02 | +18.51 | +2.12
20 | 2.7849e-03 | 2.4914e-03 | +11.78 | +0.85
40 | 1.1524e-04 | 1.0687e-04 | +7.83 | +0.37
dlnJ/dlns: Mathieu -2.304, estimate -2.412
depth inferred by inverting estimate = 10.713 E_R
Cs mass = 132.905 u; wavelength = 1064 nm
site spacing = 532 nm
recoil E_R/h = 1326.0 Hz
J/h: estimate 30.15 Hz, Mathieu 25.44 Hz
gap to second band = 4.5723 E_R
gap/k_B = 291.0 nK; W/k_B = 4.88 nK
gravity step m g d/h, vertical = 1737.7 Hz
gravity step / J = 68.3
tilt from horizontal with step = J: 0.84 degrees
10 Hz trap: step = J at 68 sites off centre
integral of w^4 dz = 0.6479
scattering length with U = J: 0.475 nm
verified
```
